# Why Brillouin-zone sampling errors of a metal oscillate with grid size: test program

```python
# Grid error of Brillouin-zone sums with a sharp Fermi surface (a = 1, energies in t).
# Grid k_j = 2 pi (j+s)/N.  c_R = (2 pi)^-d int F exp(-i k.R) dk.
# Claim: error = sum_{n != 0} c_{Nn} exp(2 pi i s.n), and for F = theta(mu - eps)
#   c_R ~ (2 pi)^-d sum_* (i sig/|R|)(2 pi/|R|)^((d-1)/2) |K|^-1/2 exp(-i k*.R + i pi sig m/4)
# k*: Fermi points with velocity v = sig |v| R/|R|; kappa_i: principal curvatures,
# K their product, m the sum of their signs.  For (eps-mu) theta each term gains
# -i sig |v|/|R|; Fermi-Dirac smearing T gives x/sinh x with x = pi T |R|/|v|.
# n: filling, Omega: grand potential, E: band energy, all per site and per spin.
import numpy as np
from scipy.optimize import brentq
from scipy.linalg import null_space
from scipy.integrate import quad
from scipy.special import expit, gamma
from scipy import constants
pi = np.pi
rms = lambda x: float(np.sqrt(np.mean(np.square(x))))
fold = lambda p: abs((p + pi) % (2*pi) - pi)
grad_nn = lambda k: 2*np.sin(k)
hess_nn = lambda k: np.diag(2*np.cos(k))

def geometry(v, H):
    speed = np.linalg.norm(v)
    B = null_space((v/speed)[None, :])
    return speed, np.linalg.eigvalsh(B.T @ H @ B)/speed

def sp_coeff(R, points, grad=grad_nn, hess=hess_nn, force_m=None):
    R = np.array(R, float); L = np.linalg.norm(R); d = len(R); tot = 0; amp = 0
    for k in points:
        k = np.array(k, float); speed, kap = geometry(grad(k), hess(k))
        sig = grad(k) @ R/(speed*L)
        assert abs(abs(sig) - 1) < 1e-9
        sig = np.sign(sig); m = np.sign(kap).sum() if force_m is None else force_m
        A = (2*pi/L)**((d-1)/2)/L/np.sqrt(abs(kap.prod()))/(2*pi)**d
        tot += 1j*sig*A*np.exp(-1j*(k @ R) + 1j*pi*sig*m/4); amp += A
    return tot.real, amp

mu = -2.4; csum = -mu/2; kmax = np.arccos(csum - 1)
def fermi_point(p, q, mu_=mu):
    c = -mu_/2; km = np.arccos(c - 1)
    if q == 0: return np.array([km, 0.0])
    if p == 0: return np.array([0.0, km])
    ky = lambda x: np.arccos(min(1.0, c - np.cos(x)))
    x = brentq(lambda x: np.sin(x)*q - np.sin(ky(x))*p, 0, km, xtol=1e-14)
    return np.array([x, ky(x)])

Lmax = 40; cache = {}; rows = []
for a in range(-Lmax, Lmax+1):
    for b in range(-Lmax, Lmax+1):
        if 0 < a*a + b*b <= Lmax**2:
            key = (abs(a), abs(b))
            if key not in cache:
                k = fermi_point(*key); sp, kap = geometry(grad_nn(k), hess_nn(k))
                cache[key] = (k @ np.array(key), sp, kap[0])
            rows.append((a, b) + cache[key])
n1, n2, phi, speed, kappa = np.array(rows).T
nlen = np.hypot(n1, n2)
assert kappa.min() > 0
def terms(N, kind, T=0.0):
    R = N*nlen
    z = 1j/R*np.sqrt(2*pi/(R*kappa))*np.exp(-1j*N*phi + 1j*pi/4)/(2*pi)**2
    if kind == 'omega': z = z*(-1j*speed/R)
    if T > 0: z = z*(pi*T*R/speed)/np.sinh(pi*T*R/speed)
    return 2*z
def predict(N, kind, s=(0, 0), T=0.0):
    return float(np.sum(terms(N, kind, T).real*np.cos(2*pi*(s[0]*n1 + s[1]*n2))))
def band(N, s=(0, 0)):
    j = np.arange(N)
    return -2*(np.cos(2*pi*(j+s[0])/N)[:, None] + np.cos(2*pi*(j+s[1])/N)[None, :])
def exact(nodes):
    x, w = np.polynomial.legendre.leggauss(nodes)
    th = pi/4*(x + 1); kx = kmax*np.sin(th); w = w*pi/4*kmax*np.cos(th)
    h = np.arccos(np.clip(csum - np.cos(kx), -1, 1))
    return (2*w @ (2*h)/(2*pi)**2, 2*w @ (-2*h*(2*np.cos(kx)+mu) - 4*np.sin(h))/(2*pi)**2)
n_ex, om_ex = exact(400)
assert np.allclose(exact(200), (n_ex, om_ex), atol=1e-11, rtol=0)
d_omega = lambda N, s=(0, 0): np.minimum(band(N, s) - mu, 0).mean() - om_ex
print(f"square lattice: mu = {mu} t, n = {n_ex:.8f} /site, Omega = {om_ex:.8f} t")

# Poisson identity with FFT coefficients of a smooth occupation
M, N, T, s = 512, 12, 0.1, (0.3, 0.1)
cf = np.fft.fft2(expit((mu - band(M))/T))/M**2
alias = sum(cf[N*a % M, N*b % M]*np.exp(2j*pi*(s[0]*a + s[1]*b))
            for a in range(-21, 22) for b in range(-21, 22) if (a, b) != (0, 0))
err = expit((mu - band(N, s))/T).mean() - cf[0, 0].real
assert abs(err - alias) < 1e-12
print(f"Poisson, N=12 T=0.1 t s=(0.3,0.1): grid {err:.8e}, alias sum {alias.real:.8e} /site")

# single 2D coefficients by quadrature
kx = (np.arange(200000) + 0.5)*pi/200000
half = np.arccos(np.clip(csum - np.cos(kx), -1, 1))
c2 = lambda p, q, g=1.0: np.mean(g*np.cos(p*kx)*np.sin(q*half))/(pi*q)
for p, q in [(0, 1), (1, 1), (1, 2), (1, 3)]:
    k = fermi_point(p, q); val, amp = sp_coeff((80*p, 80*q), [k, -k]); ref = c2(80*p, 80*q)
    assert abs(val - ref) < 0.03*amp
    print(f"c_R, R=80*({p},{q}): quadrature {ref:.4e}, formula {val:.4e}, amp {amp:.4e}")
k0 = fermi_point(0, 1); kap0 = cache[(0, 1)][2]
def axis_res(Ns):
    out = [sp_coeff((0, N), [k0, -k0]) for N in Ns]
    return rms([(c2(0, N) - v)/A for N, (v, A) in zip(Ns, out)])
r50, r200 = axis_res(range(40, 61)), axis_res(range(160, 241, 4))
assert 3 < r50/r200 < 5
print(f"axis residual/amp: N~50 {r50:.5f}, N~200 {r200:.5f}, ratio {r50/r200:.2f}")
for lo in (80, 160):
    Ns = np.arange(lo, lo + 41)
    ratio = rms([N**2.5*c2(0, N, np.sin(kx)**2) for N in Ns])/rms([N**1.5*c2(0, N) for N in Ns])
    assert abs(ratio*kap0 - 1) < 0.1
    print(f"weight sin^2 kx, N from {lo}: N*|c_g/c| = {ratio:.4f}, 1/kappa = {1/kap0:.4f} 1/a")
N = 200; val, amp = sp_coeff((0, N), [k0, -k0])
cw = np.mean(np.sin((N+1)*half)/(N+1) + np.sin((N-1)*half)/(N-1))/(2*pi)
assert abs(cw - np.cos(kmax)*val) < 0.02*amp
print(f"weight cos ky, N=200: quadrature {cw:.4e}, g(k*) c = {np.cos(kmax)*val:.4e}")

# simple cubic lattice: elliptic and saddle points
kk = (np.arange(1200) + 0.5)*pi/1200
cxy = np.cos(kk)[:, None] + np.cos(kk)[None, :]
ke, ks, kd = np.arccos(-0.3), np.arccos(0.3), np.arccos(1.7/3)
cases = [("elliptic (001)", -3.4, (0, 0, 1), [(0, 0, ke), (0, 0, -ke)], 0),
         ("saddle (001)", -0.6, (0, 0, 1), [(pi, 0, ks), (pi, 0, -ks), (0, pi, ks), (0, pi, -ks)], 2),
         ("elliptic (111)", -3.4, (1, 1, 1), [(kd,)*3, (-kd,)*3], 0)]
for name, m3, n, pts, wrong in cases:
    h = np.arccos(np.clip(-m3/2 - cxy, -1, 1)); good = []; bad = []
    for N in range(60, 65):
        ref = np.cos(N*n[0]*kk) @ np.sin(N*h) @ np.cos(N*n[1]*kk)/1200**2/(pi*N)
        R = [N*x for x in n]; val, amp = sp_coeff(R, pts)
        good.append((ref - val)/amp); bad.append((ref - sp_coeff(R, pts, force_m=wrong)[0])/amp)
    assert np.max(np.abs(good)) < 0.04 and rms(bad) > 0.5
    kp = geometry(grad_nn(np.array(pts[0])), hess_nn(np.array(pts[0])))[1]
    print(f"cubic {name} mu={m3} t: kz*={pts[0][2]:.4f} 1/a, K={kp.prod():.4f} a^2")
    print(f"  N=64: quadrature {ref:.4e}, formula {val:.4e}; N=60-64 rms res/amp {rms(good):.4f}, wrong m {rms(bad):.2f}")

# drift of the phase with mu, and the smearing factor
nv = np.array([2, 1]); hh = 1e-5
fd = (fermi_point(2, 1, mu+hh) - fermi_point(2, 1, mu-hh)) @ nv/(2*hh)
assert abs(fd - np.sqrt(5)/cache[(2, 1)][1]) < 1e-6
print(f"d(k*.n)/dmu, n=(2,1): difference {fd:.6f}, |n|/|v| {np.sqrt(5)/cache[(2, 1)][1]:.6f} 1/t")
damp = quad(lambda u: np.cos(0.5*u)/(4*np.cosh(u/2)**2), -60, 60, limit=200)[0]
assert abs(damp - 0.5*pi/np.sinh(0.5*pi)) < 1e-9
print(f"damping at T|R|/|v|=0.5: quadrature {damp:.6f}")

# true grid errors against the full stationary-phase sum
Ns = range(60, 120)
for s in [(0, 0), (0.5, 0.5), (0.3, 0.1)]:
    true = np.array([d_omega(N, s) for N in Ns]); pr = np.array([predict(N, 'omega', s) for N in Ns])
    assert rms(true - pr) < 0.05*rms(true)
    print(f"dOmega N=60-119 s={s}: rms {rms(true):.3e} t, residual/rms {rms(true-pr)/rms(true):.4f}")
T = 0.01; nT = expit((mu - band(1500))/T).mean()
true = np.array([expit((mu - band(N))/T).mean() - nT for N in Ns])
pr = np.array([predict(N, 'n', T=T) for N in Ns])
assert rms(true - pr) < 0.05*rms(true)
kelvin = T*constants.e/constants.k
print(f"dn N=60-119 T=0.01 t ({kelvin:.1f} K at t=1 eV): rms {rms(true):.3e}, residual/rms {rms(true-pr)/rms(true):.4f}")
S = 32
for N in (50, 71, 90):
    occ = band(N*S, (0.37, 0.71)) < mu
    got = rms(occ.reshape(N, S, N, S).mean(axis=(0, 2)) - n_ex)
    want = np.sqrt(np.sum(terms(N, 'n').real**2))
    assert abs(got/want - 1) < 0.06
    print(f"rms dn over shifts N={N}: grid {got:.4e}, Parseval {want:.4e}, grid*N^1.5 {got*N**1.5:.4f}")

# spectrum of the error as a function of N
Nw = np.arange(60, 260); y = np.array([N**2.5*d_omega(N) for N in Nw])*np.hanning(len(Nw))
om = np.linspace(0, pi, 4001); P = np.abs(np.exp(-1j*np.outer(om, Nw)) @ y)
loc = np.where((P[1:-1] > P[:-2]) & (P[1:-1] > P[2:]))[0] + 1
peaks = np.sort(om[loc[np.argsort(P[loc])[-3:]]])
expected = np.sort([fold(cache[x][0]) for x in [(1, 0), (1, 1), (2, 1)]])
assert np.max(np.abs(peaks - expected)) < 0.015
print("spectral peaks N=60-259 (rad per unit N): " + ", ".join(f"{x:.4f}" for x in peaks))

# fixed filling
for lo, hi in [(60, 120), (300, 340)]:
    gap = []; dO = []
    for N in range(lo, hi):
        e = np.sort(band(N).ravel()); x = n_ex*N*N; j = int(x)
        dE = (e[:j].sum() + (x - j)*e[j])/N**2 - (om_ex + mu*n_ex)
        dO.append(d_omega(N)); gap.append(dE - dO[-1])
        assert -1e-13 <= gap[-1] <= abs(np.mean(e < mu) - n_ex)*abs(e[j] - mu) + 1e-13
    print(f"fixed n, N={lo}-{hi-1}: rms(dE-dOmega)/rms(dOmega) = {rms(gap)/rms(dO):.3f}")
assert rms(gap)/rms(dO) < 0.4

# vanishing curvature: eps = -2cos kx - 2 t1 cos ky - 2 t2 cos 2ky with t1 + 4 t2 = 0
t1, t2, mq = 0.4, -0.1, -0.2
ky = 2*pi*np.arange(2**15)/2**15
hq = np.arccos(-mq/2 - t1*np.cos(ky) - t2*np.cos(2*ky))
a0, api = np.arccos(-mq/2 - t1 - t2), np.arccos(-mq/2 + t1 - t2)
gq = lambda k: np.array([2*np.sin(k[0]), 2*t1*np.sin(k[1]) + 4*t2*np.sin(2*k[1])])
Hq = lambda k: np.diag([2*np.cos(k[0]), 2*t1*np.cos(k[1]) + 8*t2*np.cos(2*k[1])])
print(f"quartic model t1={t1} t, t2={t2} t, mu={mq} t: k0={a0:.4f}, k_pi={api:.4f} 1/a")
for lo in (250, 2000):
    res = []
    for N in range(lo, lo + 10):
        beta = -N*(t1 + 16*t2)/24/np.sin(a0); A4 = 4*gamma(1.25)*beta**-0.25/(N*(2*pi)**2)
        reg, Areg = sp_coeff((N, 0), [(api, pi), (-api, pi)], gq, Hq)
        res.append((np.mean(np.sin(N*hq))/(pi*N) - A4*np.sin(N*a0 - pi/8) - reg)/A4)
    assert np.max(np.abs(res)) < 0.03
    print(f"  N={N}: flat amp {A4:.4e}, curved amp {Areg:.4e}, max res/amp {np.max(np.abs(res)):.4f}")

# worked example
print("shells at N=40 (phi rad, |v| t a, kappa a, terms t):")
z = terms(40, 'omega')
for p, q in [(1, 0), (1, 1), (2, 1), (2, 2)]:
    mask = (np.maximum(abs(n1), abs(n2)) == p) & (np.minimum(abs(n1), abs(n2)) == q)
    ph, sp, kp = cache[(p, q)]; k = fermi_point(p, q)
    print(f"  ({p},{q}) x{mask.sum()}: k*=({k[0]:.4f},{k[1]:.4f}) phi={ph:.4f} folded={fold(ph):.4f} period={2*pi/fold(ph):.3f}")
    print(f"     |v|={sp:.4f} kappa={kp:.4f} amp={np.abs(z[mask]).sum():.4e} term={z[mask].real.sum():.4e}")
three = (nlen < 1.5) | (abs(nlen**2 - 5) < 1e-9)
for N in range(40, 44):
    z = terms(N, 'omega'); true = d_omega(N)
    assert abs(true - z.real.sum()) < 0.1*np.abs(z[three]).sum()
    print(f"N={N}: dOmega grid {true:.4e} t ({true/constants.micro:.2f} ueV at t=1 eV), 3 shells {z[three].real.sum():.4e}, all {z.real.sum():.4e}")
print(f"N=40: dn grid {np.mean(band(40) < mu) - n_ex:.4e} /site")
print("checks complete")
```

It prints:

```
square lattice: mu = -2.4 t, n = 0.14277180 /site, Omega = -0.10967864 t
Poisson, N=12 T=0.1 t s=(0.3,0.1): grid -1.87701224e-04, alias sum -1.87701224e-04 /site
c_R, R=80*(0,1): quadrature 1.6287e-04, formula 1.6283e-04, amp 1.7567e-04
c_R, R=80*(1,1): quadrature 9.5638e-06, formula 1.0571e-05, amp 1.4490e-04
c_R, R=80*(1,2): quadrature -4.2007e-05, formula -4.2065e-05, amp 6.2324e-05
c_R, R=80*(1,3): quadrature 3.3785e-05, formula 3.3786e-05, amp 3.4025e-05
axis residual/amp: N~50 0.00067, N~200 0.00016, ratio 4.19
weight sin^2 kx, N from 80: N*|c_g/c| = 0.9852, 1/kappa = 0.9798 1/a
weight sin^2 kx, N from 160: N*|c_g/c| = 0.9777, 1/kappa = 0.9798 1/a
weight cos ky, N=200: quadrature 2.2284e-06, g(k*) c = 1.9074e-06
cubic elliptic (001) mu=-3.4 t: kz*=1.8755 1/a, K=1.0989 a^2
  N=64: quadrature -9.5573e-06, formula -9.3872e-06; N=60-64 rms res/amp 0.0106, wrong m 1.01
cubic saddle (001) mu=-0.6 t: kz*=1.2661 1/a, K=-1.0989 a^2
  N=64: quadrature -1.4054e-05, formula -1.4295e-05; N=60-64 rms res/amp 0.0066, wrong m 1.00
cubic elliptic (111) mu=-3.4 t: kz*=0.9683 1/a, K=0.1577 a^2
  N=64: quadrature 8.6583e-06, formula 8.7546e-06; N=60-64 rms res/amp 0.0110, wrong m 1.29
d(k*.n)/dmu, n=(2,1): difference 1.055266, |n|/|v| 1.055266 1/t
damping at T|R|/|v|=0.5: quadrature 0.682569
dOmega N=60-119 s=(0, 0): rms 1.690e-05 t, residual/rms 0.0122
dOmega N=60-119 s=(0.5, 0.5): rms 1.580e-05 t, residual/rms 0.0107
dOmega N=60-119 s=(0.3, 0.1): rms 4.131e-06 t, residual/rms 0.0124
dn N=60-119 T=0.01 t (116.0 K at t=1 eV): rms 4.833e-04, residual/rms 0.0075
rms dn over shifts N=50: grid 9.9589e-04, Parseval 9.9846e-04, grid*N^1.5 0.3521
rms dn over shifts N=71: grid 5.8381e-04, Parseval 5.8065e-04, grid*N^1.5 0.3493
rms dn over shifts N=90: grid 2.3955e-04, Parseval 2.3601e-04, grid*N^1.5 0.2045
spectral peaks N=60-259 (rad per unit N): 1.3689, 1.8543, 2.9845
fixed n, N=60-119: rms(dE-dOmega)/rms(dOmega) = 0.390
fixed n, N=300-339: rms(dE-dOmega)/rms(dOmega) = 0.259
quartic model t1=0.4 t, t2=-0.1 t, mu=-0.2 t: k0=1.7722, k_pi=0.9273 1/a
  N=259: flat amp 1.8597e-04, curved amp 3.0466e-05, max res/amp 0.0120
  N=2009: flat amp 1.4366e-05, curved amp 1.4102e-06, max res/amp 0.0042
shells at N=40 (phi rad, |v| t a, kappa a, terms t):
  (1,0) x4: k*=(1.3694,0.0000) phi=1.3694 folded=1.3694 period=4.588
     |v|=1.9596 kappa=1.0206 amp=9.7365e-05 term=-8.1171e-05
  (1,1) x4: k*=(0.9273,0.9273) phi=1.8546 folded=1.8546 period=3.388
     |v|=2.2627 kappa=0.5303 amp=6.5576e-05 term=-2.7289e-05
  (2,1) x8: k*=(1.2457,0.4936) phi=2.9851 folded=2.9851 period=2.105
     |v|=2.1190 kappa=0.7252 amp=3.3410e-05 term=2.4144e-05
  (2,2) x4: k*=(0.9273,0.9273) phi=3.7092 folded=2.5740 period=2.441
     |v|=2.2627 kappa=0.5303 amp=1.1592e-05 term=-1.1561e-05
N=40: dOmega grid -6.1803e-05 t (-61.80 ueV at t=1 eV), 3 shells -8.4316e-05, all -6.6271e-05
N=41: dOmega grid 9.8299e-05 t (98.30 ueV at t=1 eV), 3 shells 7.6230e-05, all 9.8142e-05
N=42: dOmega grid 7.0150e-05 t (70.15 ueV at t=1 eV), 3 shells 9.0787e-05, all 7.1735e-05
N=43: dOmega grid -6.6322e-05 t (-66.32 ueV at t=1 eV), 3 shells -5.7628e-05, all -6.6358e-05
N=40: dn grid 3.5320e-04 /site
checks complete
```
